**Square-root trap growth from proton drift: numerical tests and a gate-stack example**

In the mean-field reaction-drift model, the interface-trap density grows as N = √(2vKt) for v/k_R ≪ N ≪ N₀. Here v is the proton drift velocity, t the stress time, K = k_F N₀/k_R, N₀ the initial Si-H bond density, k_F the breaking rate and k_R the repassivation constant. A finite-volume transport calculation asserts the t^(1/4) law for neutral hydrogen, the prefactor and exponent of the drift law, its proton density at one point halfway to the front, and the effects of absorbing and blocking boundaries. Stiff rate equations with an explicit proton layer are compared with the closed solution from linear growth to near saturation, and a three-state master equation asserts nearly linear early growth when protons return only to their own bond. For the example, the output gives N = 2.02×10¹¹ cm⁻² and a threshold shift of 13 mV after 10⁴ s. It also shows that the model needs a capture area far above a geometric estimate, so the example illustrates the mean-field law and does not validate it for a real interface.

## Verification by program

```python
"""
Result under test: interface traps created by Si-H breaking, with protons
removed by field drift, grow as N = sqrt(2 v K t), K = kF N0 / kR,
when v/kR << N << N0.
N: trap density; N0: initial Si-H density; v: proton drift velocity;
kF: bond-breaking rate; kR: repassivation constant; t: stress time.
The transport tests use lengths in D/v, times in D/v^2 and K = 1 in the
matching density units. The device example uses cm, s, V and K.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import expm, solve_banded
from scipy.optimize import brentq
from scipy.special import beta as beta_function


def bernoulli(z):
    z = np.asarray(z, dtype=float)
    safe = np.where(np.abs(z) < 1e-9, 1.0, z)
    return np.where(np.abs(z) < 1e-9, 1.0 - z / 2, safe / np.expm1(safe))


def transport_run(length, drift, blocking, end_time, cells=300, steps=3000):
    """Finite-volume transport with surface density 1/N and D = 1.
    N is the accumulated number of protons injected per area."""
    edges = np.r_[0.0, np.geomspace(1e-3, length, cells)]
    width = np.diff(edges)
    centre = (edges[1:] + edges[:-1]) / 2
    gaps = np.r_[centre[0], np.diff(centre), length - centre[-1]]
    forward = bernoulli(-drift * gaps) / gaps
    backward = bernoulli(drift * gaps) / gaps
    if blocking:
        forward[-1] = 0.0
    times = np.geomspace(1e-4, end_time, steps)
    density = np.zeros(cells)
    traps = 0.0
    history = []
    previous = 0.0
    for time in times:
        dt = time - previous
        bands = np.zeros((3, cells))
        bands[0, 1:] = -dt * backward[1:-1] / width[:-1]
        bands[1] = 1 + dt * (backward[:-1] + forward[1:]) / width
        bands[2, :-1] = -dt * forward[1:-1] / width[1:]
        sources = np.zeros((cells, 2))
        sources[:, 0] = density
        sources[0, 1] = dt * forward[0] / width[0]
        parts = solve_banded((1, 1), bands, sources)
        constant = traps - dt * backward[0] * parts[0, 0]
        slope = dt * (forward[0] - backward[0] * parts[0, 1])
        traps = (constant + np.sqrt(constant**2 + 4 * slope)) / 2
        density = parts[:, 0] + parts[:, 1] / traps
        history.append(traps)
        previous = time
    return times, np.array(history), centre, density


# Neutral diffusion, then drift with diffusion retained.
tn, neutral, _, _ = transport_run(60.0, 0.0, False, 10.0)
neutral_formula = np.sqrt(beta_function(0.75, 0.5) / np.sqrt(np.pi)) * 10**0.25
neutral_exponent = np.log(neutral[-1] / np.interp(5.0, tn, neutral)) / np.log(2)
assert abs(neutral[-1] / neutral_formula - 1) < 0.015
assert abs(neutral_exponent - 0.25) < 0.01

td, drifted, position, profile = transport_run(2000.0, 1.0, False, 1000.0)
drift_ratio = drifted[-1] / np.sqrt(2 * td[-1])
drift_exponent = np.log(drifted[-1] / np.interp(500.0, td, drifted)) / np.log(2)
profile_ratio = np.interp(500.0, position, profile) * drifted[-1]
assert abs(drift_ratio - 1) < 0.015
assert abs(drift_exponent - 0.5) < 0.01
assert abs(profile_ratio / np.sqrt(2) - 1) < 0.03

# A thin film with an absorbing gate, and one with a blocking gate.
_, thin, _, _ = transport_run(20.0, 1.0, False, 1000.0)
thin_ratio = thin[-1] / drifted[-1]
assert abs(thin_ratio - 1) < 0.01
_, blocked, _, _ = transport_run(5.0, 1.0, True, 1e4)
blocked_ratio = blocked[-1] / np.sqrt(np.expm1(5.0))
assert abs(blocked_ratio - 1) < 0.01

# Device inputs: rough typical values and chosen effective rate constants.
temperature = 398.0
field = 7e6
mobility = 1e-9
bonds = 5e12
k_break = 0.06
k_return = 1e-9
stress_time = 1e4
interlayer = 1e-7
highk = 2e-7
eps_interlayer, eps_highk = 3.9, 20.0
hop = 3e-8
barrier = 0.7
charge = const.e
thermal_voltage = const.k * temperature / charge
eps0 = const.epsilon_0 / 100
velocity = mobility * field
K = k_break * bonds / k_return
ratio = k_return * bonds / velocity


def time_at_fraction(y):
    return (-(1 + ratio) * np.log1p(-y) - ratio * y) / k_break


def closed_traps(time):
    return bonds * brentq(lambda y: time_at_fraction(y) - time,
                          1e-14, 1 - 1e-12, xtol=1e-16, rtol=1e-12)


def layer_kinetics(thickness, times):
    """Traps from rate equations with an explicit proton layer.
    State: escaped and stored protons, both divided by bonds."""
    a = k_return * bonds / thickness
    b = velocity / thickness

    def rates(_, s):
        escaped, stored = s
        broken = escaped + stored
        return [b * stored,
                k_break * (1 - broken) - a * broken * stored - b * stored]

    def jacobian(_, s):
        escaped, stored = s
        return [[0.0, b], [-k_break - a * stored,
                           -k_break - a * (escaped + 2 * stored) - b]]

    run = solve_ivp(rates, (0, times[-1]), [0.0, 0.0], method="Radau",
                    jac=jacobian, t_eval=times, rtol=1e-8,
                    atol=[1e-15, 1e-19])
    assert run.success
    return bonds * run.y.sum(axis=0)


check_times = np.array([1.0, 1e2, 5e3, 1e4, 2e4, 1e6, 3e7])
kinetic = layer_kinetics(hop, check_times)
closed = np.array([closed_traps(t) for t in check_times])
kinetic_error = np.max(np.abs(kinetic / closed - 1))
assert kinetic_error < 2e-3
early_times = np.array([1e-6, 1e-4])
early = layer_kinetics(3e-12, early_times)
early_closed = np.array([closed_traps(t) for t in early_times])
assert np.max(np.abs(early / early_closed - 1)) < 0.01
assert abs(early[0] / (k_break * bonds * early_times[0]) - 1) < 0.03

traps = closed_traps(stress_time)
law = np.sqrt(2 * velocity * K * stress_time)
assert abs(kinetic[3] / law - 1) < 0.03
rate = k_break * (bonds - traps) / (1 + k_return * traps / velocity)
exponent = stress_time * rate / traps
kinetic_exponent = np.log(kinetic[4] / kinetic[2]) / np.log(4)
assert abs(exponent - kinetic_exponent) < 0.003

# Return only to the proton's own bond: linear early growth.
back, away = 1e4, 1e2
generator = np.array([[-1.0, back, 0], [1, -back - away, 0], [0, away, 0]])
escape = away / (away + back)
own = np.array([1 - expm(generator * t)[0, 0] for t in (5.0, 10.0)])
assert np.allclose(own, -np.expm1(-escape * np.array([5.0, 10.0])), rtol=0.01)
own_exponent = np.log(own[1] / own[0]) / np.log(2)
assert abs(own_exponent - 1) < 0.05

# Blocking at the interlayer boundary or at the metal gate.
length_T = thermal_voltage / field
field_highk = field * eps_interlayer / eps_highk
length_T_highk = thermal_voltage / field_highk
drop1, drop2 = interlayer / length_T, highk / length_T_highk
sum1 = length_T * np.expm1(drop1)
sum2 = sum1 + np.exp(drop1) * length_T_highk * np.expm1(drop2)
direct1 = interlayer * quad(lambda s: np.exp(drop1 * s), 0, 1)[0]
direct2 = direct1 + highk * quad(lambda s: np.exp(drop1 + drop2 * s), 0, 1)[0]
assert np.allclose([sum1, sum2], [direct1, direct2], rtol=1e-7)
limit1, limit2 = np.sqrt(K * sum1), np.sqrt(K * sum2)
block_time = limit1**2 / (2 * velocity * K)

# Threshold shift and sizes of neglected effects.
eot = interlayer + highk * eps_interlayer / eps_highk
capacitance = eps_interlayer * eps0 / eot
shift = charge * traps / capacitance
feedback = charge * traps / (eps_interlayer * eps0 * field)
hop_argument = field * hop / (2 * thermal_voltage)
hop_factor = np.sinh(hop_argument) / hop_argument
cool_factor = np.exp(-barrier * charge / const.k * (1 / 300 - 1 / temperature))
surface_density = rate / velocity
protons = surface_density * interlayer * 1e-8
model_area = k_return / velocity * 1e14
geometric_area = (np.pi * hop**2 + 2 * np.pi * hop * length_T) * 1e14
area_needed = 1e14 / traps


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


print("TRANSPORT TESTS")
show("neutral: computed N / formula", neutral[-1] / neutral_formula)
show("neutral: exponent", neutral_exponent)
show("drift: computed N / sqrt(2vKt)", drift_ratio)
show("drift: exponent", drift_exponent)
show("drift: density halfway to front / surface density", profile_ratio)
show("absorbing thin film N / long film N", thin_ratio)
show("blocked film: computed N / formula", blocked_ratio)
show("largest error of closed solution, 1 s to 3e7 s", kinetic_error, digits=2)
show("own-bond return only: exponent", own_exponent)
print("EXAMPLE INPUTS")
show("temperature", temperature, "K")
show("field in SiO2", field / 1e6, "MV/cm")
show("field in HfO2", field_highk / 1e6, "MV/cm")
show("SiO2 thickness", interlayer * 1e7, "nm")
show("HfO2 thickness", highk * 1e7, "nm")
show("relative permittivity SiO2", eps_interlayer)
show("relative permittivity HfO2", eps_highk)
show("proton mobility", mobility, "cm2/Vs")
show("initial Si-H density N0", bonds, "cm^-2")
show("breaking rate kF", k_break, "s^-1")
show("repassivation constant kR", k_return, "cm^3/s")
show("stress time", stress_time, "s")
print("EXAMPLE RESULTS")
show("drift velocity v", velocity, "cm/s")
show("K", K, "cm^-5")
show("SiO2 transit time", interlayer / velocity, "s")
show("N at 1 s, closed solution", closed[0], "cm^-2")
show("N at 100 s, closed solution", closed[1], "cm^-2")
show("N at stress time, closed solution", traps, "cm^-2")
show("N at stress time, square-root law", law, "cm^-2")
show("N at stress time, box estimate", law / np.sqrt(2), "cm^-2")
show("local exponent at stress time", exponent)
show("equivalent oxide thickness", eot * 1e7, "nm")
show("threshold shift magnitude", shift * 1e3, "mV")
show("window start scale v/(2 kR kF N0)",
     velocity / (2 * k_return * k_break * bonds), "s")
show("window end scale kR N0/(2 v kF)", ratio / (2 * k_break), "s")
print("NEGLECTED EFFECTS")
show("thermal drift length kT/(qE)", length_T * 1e7, "nm")
show("diffusion-to-drift time D/v^2", length_T / velocity, "s")
show("velocity factor, hopping over 0.3 nm", hop_factor)
show("trap-charge field / applied field", 100 * feedback, "%")
show("low-field Arrhenius factor 300 K / 398 K, 0.7 eV barrier", cool_factor)
show("continuum N limit, blocking SiO2/HfO2 boundary", limit1, "cm^-2")
show("time scale of that limit", block_time, "s")
show("continuum N limit, blocking metal gate, bond depletion ignored", limit2, "cm^-2")
show("mean protons in SiO2 under 1 um^2", protons)
show("capture area kR/v used by model", model_area, "nm^2")
show("area per trap 1/N, to be exceeded", area_needed, "nm^2")
show("geometric capture area, 0.3 nm radius", geometric_area, "nm^2")
print("PASS")
```

Printed output:

```
TRANSPORT TESTS
neutral: computed N / formula: 0.9997
neutral: exponent: 0.25
drift: computed N / sqrt(2vKt): 0.9978
drift: exponent: 0.5018
drift: density halfway to front / surface density: 1.455
absorbing thin film N / long film N: 1
blocked film: computed N / formula: 0.9997
largest error of closed solution, 1 s to 3e7 s: 9.9e-06
own-bond return only: exponent: 0.9633
EXAMPLE INPUTS
temperature: 398 K
field in SiO2: 7 MV/cm
field in HfO2: 1.365 MV/cm
SiO2 thickness: 1 nm
HfO2 thickness: 2 nm
relative permittivity SiO2: 3.9
relative permittivity HfO2: 20
proton mobility: 1e-09 cm2/Vs
initial Si-H density N0: 5e+12 cm^-2
breaking rate kF: 0.06 s^-1
repassivation constant kR: 1e-09 cm^3/s
stress time: 1e+04 s
EXAMPLE RESULTS
drift velocity v: 0.007 cm/s
K: 3e+20 cm^-5
SiO2 transit time: 1.429e-05 s
N at 1 s, closed solution: 2.042e+09 cm^-2
N at 100 s, closed solution: 2.046e+10 cm^-2
N at stress time, closed solution: 2.021e+11 cm^-2
N at stress time, square-root law: 2.049e+11 cm^-2
N at stress time, box estimate: 1.449e+11 cm^-2
local exponent at stress time: 0.4931
equivalent oxide thickness: 1.39 nm
threshold shift magnitude: 13.04 mV
window start scale v/(2 kR kF N0): 1.167e-05 s
window end scale kR N0/(2 v kF): 5.952e+06 s
NEGLECTED EFFECTS
thermal drift length kT/(qE): 0.049 nm
diffusion-to-drift time D/v^2: 6.999e-07 s
velocity factor, hopping over 0.3 nm: 3.481
trap-charge field / applied field: 1.34 %
low-field Arrhenius factor 300 K / 398 K, 0.7 eV barrier: 0.001272
continuum N limit, blocking SiO2/HfO2 boundary: 3.278e+10 cm^-2
time scale of that limit: 255.8 s
continuum N limit, blocking metal gate, bond depletion ignored: 3.972e+12 cm^-2
mean protons in SiO2 under 1 um^2: 1.424e-06
capture area kR/v used by model: 1.429e+07 nm^2
area per trap 1/N, to be exceeded: 494.7 nm^2
geometric capture area, 0.3 nm radius: 0.3751 nm^2
PASS
```
